# The leading quantum correction to free energy from the classical force: a numerical check

```python
# Wigner-Kirkwood free-energy correction from the centroid expansion of the path integral.
# Result under test (Hartree atomic units, hbar kept as a variable to count orders):
#   F - F_cl = F2 + F4 + O(hbar^6)
#   F2 = sum_i beta^2 hbar^2 <(dV/dx_i)^2>/(24 m_i) = sum_i beta hbar^2 <d2V/dx_i^2>/(24 m_i)
#   1D, P beads: centroid potential W = V + W2 + W4, W2 = a2 V''/2,
#   W4 = a2^2 V''''/8 - beta V''^2 varQ/8, F2 = <W2>, F4 = <W4> - beta Var(W2)/2,
#   a2 = beta hbar^2 (1-1/P^2)/(12 m), varQ = beta^2 hbar^4 (1-1/P^2)(1+11/P^2)/(360 m^2).
# <.> classical Boltzmann average, beta = 1/kT, a2 mean squared bead-centroid distance
# of the free ring, Q its bead average, Lambda = sqrt(2 pi beta hbar^2/m).
import numpy as np
import sympy as sp
from numpy.polynomial import Polynomial
from scipy.constants import physical_constants as pc

kB = pc['kelvin-hartree relationship'][0]
meV = 1e3 * pc['Hartree energy in eV'][0]
m, k, c3, c4, T0 = 30000.0, 0.03, -0.03, 0.05, 300.0
V = Polynomial([0, 0, k / 2, c3, c4])
V1, V2, V4 = V.deriv(1), V.deriv(2), V.deriv(4)
beta = 1 / (kB * T0)
xf = np.linspace(-1.0, 1.3, 2301)

def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)
def wavelength(b, hb, mass=m):
    return np.sqrt(2 * np.pi * b * hb**2 / mass)
def config_integral(b):
    return np.exp(-b * V(xf)).sum() * (xf[1] - xf[0])
def avg(f, b):
    w = np.exp(-b * V(xf))
    return (w * f).sum() / w.sum()
def F_classical(b, hb):
    return -np.log(config_integral(b) / wavelength(b, hb)) / b
def moments(b, P):
    q = 0.0 if P is None else 1.0 / P**2
    return b * (1 - q) / (12 * m), b**2 * (1 - q) * (1 + 11 * q) / (360 * m**2)
def W_terms(x, b, P):
    a2, varQ = moments(b, P)
    return a2 * V2(x) / 2, a2**2 * V4(x) / 8 - b * V2(x)**2 * varQ / 8
def F2_force(b, P=None):
    q = 0.0 if P is None else 1.0 / P**2
    return (1 - q) * b**2 * avg(V1(xf)**2, b) / (24 * m)
def F4_parts(b, P=None):
    W2, W4 = W_terms(xf, b, P)
    return avg(W4, b), -b / 2 * (avg(W2**2, b) - avg(W2, b)**2)
def kinetic(n, dx, mass, hb):
    d = np.subtract.outer(np.arange(n), np.arange(n))
    t = np.where(d == 0, np.pi**2 / 3, 2.0 * (1 - 2 * (d % 2)) / np.maximum(d * d, 1))
    return hb**2 / (2 * mass * dx**2) * t
def levels(hb):
    x = np.linspace(-1.0, 1.3, 231)
    return np.linalg.eigvalsh(kinetic(len(x), x[1] - x[0], m, hb) + np.diag(V(x)))
def dF_exact(b, hb):
    return -np.log(np.exp(-b * levels(hb)).sum()) / b - F_classical(b, hb)
def dF_beads(b, hb, P):
    x = np.linspace(-1.0, 1.3, 461)
    s = m * P / (2 * b * hb**2)
    h = np.exp(-b * V(x) / (2 * P))
    K = np.sqrt(s / np.pi) * np.exp(-s * np.subtract.outer(x, x)**2) * (x[1] - x[0])
    ev = np.linalg.eigvalsh(h[:, None] * K * h[None, :])
    return -np.log((ev**P).sum()) / b - F_classical(b, hb)
def hbar_coefficients(func, hbars):
    # coefficients of hbar^2 and hbar^4 by polynomial interpolation in hbar^2
    h2 = np.array(hbars)**2
    c = np.polyfit(h2, np.array([func(h) for h in hbars]) / h2, len(hbars) - 1)
    return c[-1], c[-2]

# free-ring moments and determinant from the explicit spring matrix
for P in (2, 3, 4, 7, 16):
    S = np.roll(np.eye(P), 1, axis=0)
    Lap = (np.eye(P) - S).T @ (np.eye(P) - S)
    C = np.linalg.pinv(m * P / beta * Lap, rcond=1e-10)
    a2, varQ = moments(beta, P)
    assert np.allclose(np.diag(C), a2, rtol=1e-10, atol=0)
    assert close(2 * np.trace(C @ C) / P**2, varQ, 1e-10)
    assert close(np.prod(np.linalg.eigvalsh(Lap)[1:]), P**2, 1e-10)

# continuum mode sums and harmonic oscillator, symbolically
bs, hs, ms, ws, us = sp.symbols('b h m w u', positive=True)
n = sp.symbols('n', positive=True, integer=True)
xs = sp.symbols('x', real=True)
mode = 1 / (bs * ms * (2 * sp.pi * n / (bs * hs))**2)
assert sp.simplify(2 * sp.summation(mode, (n, 1, sp.oo)) - bs * hs**2 / (12 * ms)) == 0
assert sp.simplify(4 * sp.summation(mode**2, (n, 1, sp.oo)) - bs**2 * hs**4 / (360 * ms**2)) == 0
Vh = ms * ws**2 * xs**2 / 2
f2h = (sp.integrate(sp.diff(Vh, xs)**2 * sp.exp(-bs * Vh), (xs, -sp.oo, sp.oo))
       / sp.integrate(sp.exp(-bs * Vh), (xs, -sp.oo, sp.oo)))
ser = sp.series(sp.log(2 * sp.sinh(us / 2) / us), us, 0, 6).removeO()
formula = bs**3 * hs**2 * f2h / (24 * ms) - bs**4 * hs**4 * sp.diff(Vh, xs, 2)**2 / (2880 * ms**2)
assert sp.simplify(ser.subs(us, bs * hs * ws) - formula) == 0

# constrained three-bead integral by direct quadrature at a point with nonzero force
xc = 0.25
def centroid_shift(hb):
    g = np.linspace(-10, 10, 201) * np.sqrt(beta * hb**2 / (9 * m))
    d1, d2 = np.meshgrid(g, g)
    d3 = -d1 - d2
    s = 3 * m / (2 * beta * hb**2)
    w = np.exp(-s * ((d1 - d2)**2 + (d2 - d3)**2 + (d3 - d1)**2))
    norm = (s / np.pi)**1.5 * 3 * w.sum() * (g[1] - g[0])**2
    assert close(norm, 1 / wavelength(beta, hb), 1e-10)
    dV = (V(xc + d1) + V(xc + d2) + V(xc + d3)) / 3 - V(xc)
    return -np.log1p((w * np.expm1(-beta * dV)).sum() / w.sum()) / beta
w2n, w4n = hbar_coefficients(centroid_shift, [0.1, 0.2, 0.3, 0.4])
w2f, w4f = W_terms(xc, beta, 3)
assert close(w2n, w2f, 1e-6) and close(w4n, w4f, 1e-3)

# integration by parts, then finite-P and exact free energies
f2, v2 = avg(V1(xf)**2, beta), avg(V2(xf), beta)
assert close(v2, beta * f2, 1e-10)
hb_set = [0.25, 0.35, 0.45, 0.55, 0.65]
fits = {}
for P in (2, 8, None):
    func = (lambda h: dF_exact(beta, h)) if P is None else (lambda h: dF_beads(beta, h, P))
    fits[P] = hbar_coefficients(func, hb_set)
    assert close(fits[P][0], F2_force(beta, P), 1e-5)
    assert close(fits[P][1], sum(F4_parts(beta, P)), 1e-3)
F2, F4, dF = F2_force(beta), sum(F4_parts(beta)), dF_exact(beta, 1.0)
assert dF > 0 and abs(dF - F2 - F4) < 0.5 * abs(dF - F2)
scan = {}
for T in (50.0, 150.0, 300.0, 600.0):
    b = 1 / (kB * T)
    scan[T] = (b * np.sqrt(k / m), dF_exact(b, 1.0), F2_force(b), sum(F4_parts(b)))
assert scan[50.0][2] / scan[50.0][1] - 1 > 0.1
assert close(F2, dF, 0.05) and close(scan[600.0][2], scan[600.0][1], 0.01)

# two coupled coordinates with different masses
my, ky, g, h = 60000.0, 0.05, 0.01, 0.1
def U(x, y):
    return V(x) + ky * y**2 / 2 + g * x * y + h * x**2 * y**2
xa, ya = np.linspace(-1.0, 1.3, 401), np.linspace(-1.4, 1.4, 401)
X, Y = np.meshgrid(xa, ya, indexing='ij')
w = np.exp(-beta * U(X, Y))
I2 = w.sum() * (xa[1] - xa[0]) * (ya[1] - ya[0])
fx2 = (w * (V1(X) + g * Y + 2 * h * X * Y**2)**2).sum() / w.sum()
fy2 = (w * (ky * Y + g * X + 2 * h * X**2 * Y)**2).sum() / w.sum()
def dF_2d(hb):
    dx = np.pi * hb / np.sqrt(2 * m * 28 / beta)
    dy = np.pi * hb / np.sqrt(2 * my * 28 / beta)
    x, y = np.arange(-0.8, 1.05 + dx, dx), np.arange(-1.1, 1.1 + dy, dy)
    H = (np.kron(kinetic(len(x), dx, m, hb), np.eye(len(y)))
         + np.kron(np.eye(len(x)), kinetic(len(y), dy, my, hb))
         + np.diag(U(x[:, None], y[None, :]).ravel()))
    Z = np.exp(-beta * np.linalg.eigvalsh(H)).sum()
    return -np.log(Z * wavelength(beta, hb) * wavelength(beta, hb, my) / I2) / beta
F2_2d_num = hbar_coefficients(dF_2d, [0.7, 0.85, 1.0])[0]
F2_2d = beta**2 / 24 * (fx2 / m + fy2 / my)
F2_swap = beta**2 / 24 * (fx2 / my + fy2 / m)
# three-point extrapolation leaves an hbar^8 remainder, hence the tolerance
assert close(F2_2d_num, F2_2d, 2e-3) and not close(F2_swap, F2_2d_num, 0.03)

# hard walls: correction linear in hbar
Lbox = 2.0
def Z_box(hb):
    return np.exp(-beta * (np.pi * hb * np.arange(1, 5001) / Lbox)**2 / (2 * m)).sum()
def dF_box(hb):
    return -np.log(Z_box(hb) * wavelength(beta, hb) / Lbox) / beta
assert close(Z_box(1.0), Lbox / wavelength(beta, 1.0) - 0.5, 1e-10)
assert close(dF_box(0.1) / dF_box(0.05), 2.0, 0.02)
assert close(dF_box(0.05), wavelength(beta, 0.05) / (2 * beta * Lbox), 0.01)

# exchange for two non-interacting bosons: linear in hbar in one dimension
def exchange(hb):
    p = np.exp(-beta * levels(hb))
    return 2 * np.triu(np.outer(p, p)).sum() / p.sum()**2 - 1
def exchange_formula(hb):
    return wavelength(beta, hb) / np.sqrt(2) * config_integral(2 * beta) / config_integral(beta)**2
assert close(exchange(0.25), exchange_formula(0.25), 0.02)
assert close(exchange(0.5) / exchange(0.25), 2.0, 0.05)

print(f"m = {m:.0f} m_e, T = {T0:.0f} K")
print(f"k = {k} Eh/bohr^2, c3 = {c3} Eh/bohr^3, c4 = {c4} Eh/bohr^4")
print(f"kT = {1/beta:.6e} Eh, beta = {beta:.3f} 1/Eh")
print(f"hbar*omega0 = {np.sqrt(k/m):.4e} Eh, beta*hbar*omega0 = {beta*np.sqrt(k/m):.4f}")
print(f"Lambda = {wavelength(beta, 1.0):.5f} bohr")
print(f"a2 (P=inf) = {moments(beta, None)[0]:.5e} bohr^2, varQ = {moments(beta, None)[1]:.5e} bohr^4")
print(f"<x> = {avg(xf, beta):.5f} bohr, Var x = {avg(xf**2, beta)-avg(xf, beta)**2:.5f} bohr^2")
print(f"int exp(-beta V) dx = {config_integral(beta):.6f} bohr")
print(f"<f^2> = {f2:.6e} Eh^2/bohr^2")
print(f"beta <f^2> = {beta*f2:.6f} Eh/bohr^2, <V''> = {v2:.6f} Eh/bohr^2")
print(f"<V''^2> = {avg(V2(xf)**2, beta):.5e} Eh^2/bohr^4, V'''' = {V4(0.0):.2f} Eh/bohr^4")
print(f"beta^2 hbar^2/(24 m) = {beta**2/(24*m):.6f} bohr^2/Eh")
print(f"F_cl = {F_classical(beta, 1.0):.6e} Eh")
print(f"F2 = {F2:.6e} Eh = {F2*meV:.4f} meV")
print(f"<W4> = {F4_parts(beta)[0]:.4e} Eh, -beta Var(W2)/2 = {F4_parts(beta)[1]:.4e} Eh")
print(f"F4 = {F4:.4e} Eh, F2+F4 = {F2+F4:.6e} Eh")
print(f"exact F - F_cl = {dF:.6e} Eh = {dF*meV:.4f} meV")
print(f"rel. error F2 = {100*(F2/dF-1):.3f} %, F2+F4 = {100*((F2+F4)/dF-1):.3f} %")
print(f"P=3, xc = {xc} bohr: V' = {V1(xc):.5f} Eh/bohr, V'' = {V2(xc):.5f} Eh/bohr^2")
print(f"  W2 quadrature {w2n:.6e} Eh, formula {w2f:.6e} Eh")
print(f"  W4 quadrature {w4n:.4e} Eh, formula {w4f:.4e} Eh")
for P in (2, 8, None):
    name = 'inf' if P is None else str(P)
    print(f"P={name}: F2 numeric {fits[P][0]:.6e} Eh, formula {F2_force(beta, P):.6e} Eh")
    print(f"P={name}: F4 numeric {fits[P][1]:.4e} Eh, formula {sum(F4_parts(beta, P)):.4e} Eh")
print("T (K), beta*hbar*omega0, exact dF, F2, F2+F4 (Eh), error of F2 (%)")
for T, (u, e, a, c) in scan.items():
    print(f"{T:5.0f} {u:.3f} {e:.4e} {a:.4e} {a+c:.4e} {100*(a/e-1):.2f}")
print(f"2D: my = {my:.0f} m_e, ky = {ky} Eh/bohr^2, g = {g} Eh/bohr^2, h = {h} Eh/bohr^4")
print(f"2D: <fx^2> = {fx2:.5e}, <fy^2> = {fy2:.5e} Eh^2/bohr^2")
print(f"2D: F2 formula {F2_2d:.5e} Eh, extrapolated {F2_2d_num:.5e} Eh")
print(f"2D: F2 with masses swapped {F2_swap:.5e} Eh")
print(f"box L = {Lbox} bohr: Z = {Z_box(1.0):.6f}, L/Lambda = {Lbox/wavelength(beta, 1.0):.6f}")
print(f"box dF = {dF_box(1.0):.4e} Eh, Lambda/(2 beta L) = {wavelength(beta, 1.0)/(2*beta*Lbox):.4e} Eh")
print(f"box dF(hbar=0.1)/dF(hbar=0.05) = {dF_box(0.1)/dF_box(0.05):.4f}")
print(f"exchange term, hbar=0.25: sum {exchange(0.25):.5f}, formula {exchange_formula(0.25):.5f}")
print(f"exchange(hbar=0.5)/exchange(hbar=0.25) = {exchange(0.5)/exchange(0.25):.4f}")
print("finished without a failed check")
```

Printed output:

```
m = 30000 m_e, T = 300 K
k = 0.03 Eh/bohr^2, c3 = -0.03 Eh/bohr^3, c4 = 0.05 Eh/bohr^4
kT = 9.500435e-04 Eh, beta = 1052.583 1/Eh
hbar*omega0 = 1.0000e-03 Eh, beta*hbar*omega0 = 1.0526
Lambda = 0.46952 bohr
a2 (P=inf) = 2.92384e-03 bohr^2, varQ = 3.41954e-06 bohr^4
<x> = 0.05256 bohr, Var x = 0.02780 bohr^2
int exp(-beta V) dx = 0.434619 bohr
<f^2> = 3.693209e-05 Eh^2/bohr^2
beta <f^2> = 0.038874 Eh/bohr^2, <V''> = 0.038874 Eh/bohr^2
<V''^2> = 2.16565e-03 Eh^2/bohr^4, V'''' = 1.20 Eh/bohr^4
beta^2 hbar^2/(24 m) = 1.538794 bohr^2/Eh
F_cl = 7.339044e-05 Eh
F2 = 5.683088e-05 Eh = 1.5464 meV
<W4> = 3.0796e-07 Eh, -beta Var(W2)/2 = -7.3613e-07 Eh
F4 = -4.2816e-07 Eh, F2+F4 = 5.640272e-05 Eh
exact F - F_cl = 5.644476e-05 Eh = 1.5359 meV
rel. error F2 = 0.684 %, F2+F4 = -0.074 %
P=3, xc = 0.25 bohr: V' = 0.00500 Eh/bohr, V'' = 0.02250 Eh/bohr^2
  W2 quadrature 2.923843e-05 Eh, formula 2.923843e-05 Eh
  W4 quadrature 5.6328e-07 Eh, formula 5.6328e-07 Eh
P=2: F2 numeric 4.262316e-05 Eh, formula 4.262316e-05 Eh
P=2: F4 numeric -2.4331e-06 Eh, formula -2.4332e-06 Eh
P=8: F2 numeric 5.594290e-05 Eh, formula 5.594290e-05 Eh
P=8: F4 numeric -5.9473e-07 Eh, formula -5.9473e-07 Eh
P=inf: F2 numeric 5.683088e-05 Eh, formula 5.683088e-05 Eh
P=inf: F4 numeric -4.2816e-07 Eh, formula -4.2816e-07 Eh
T (K), beta*hbar*omega0, exact dF, F2, F2+F4 (Eh), error of F2 (%)
   50 6.316 2.1636e-04 2.7018e-04 1.7634e-04 24.87
  150 2.105 9.6085e-05 9.8932e-05 9.5536e-05 2.96
  300 1.053 5.6445e-05 5.6831e-05 5.6403e-05 0.68
  600 0.526 3.4976e-05 3.5041e-05 3.4973e-05 0.19
2D: my = 60000 m_e, ky = 0.05 Eh/bohr^2, g = 0.01 Eh/bohr^2, h = 0.1 Eh/bohr^4
2D: <fx^2> = 4.00659e-05, <fy^2> = 5.30038e-05 Eh^2/bohr^2
2D: F2 formula 1.02434e-04 Eh, extrapolated 1.02432e-04 Eh
2D: F2 with masses swapped 1.12389e-04 Eh
box L = 2.0 bohr: Z = 3.759635, L/Lambda = 4.259635
box dF = 1.1862e-04 Eh, Lambda/(2 beta L) = 1.1152e-04 Eh
box dF(hbar=0.1)/dF(hbar=0.05) = 2.0059
exchange term, hbar=0.25: sum 0.13781, formula 0.13857
exchange(hbar=0.5)/exchange(hbar=0.25) = 1.9677
finished without a failed check
```
